\section*{Amphoteric-defect stabilization in GaAs and InN after heavy irradiation damage}

\section*{Question}

In the amphoteric-defect model, damage creates native defects that can take either a donor form or an acceptor form. The two forms cost equal energy when the Fermi level $E_F$ is at the stabilization energy $E_{FS}$. Take $E_{FS}=-4.9$ eV, with the vacuum level as zero. This is an empirical alignment, good to perhaps 0.1 eV, and surface dipoles are ignored.

Use these rough typical values at 300 K, where $kT=0.02585$ eV. Masses are density-of-states masses in units of the free-electron mass $m_0$.

\begin{center}
\begin{tabular}{lcccc}
 & affinity $\chi$ (eV) & gap $E_g$ (eV) & $m_e$ & $m_h$\\
GaAs & 4.07 & 1.42 & 0.067 & 0.50\\
InN & 5.80 & 0.70 & 0.070 & 0.50
\end{tabular}
\end{center}

The initial net doping, of either sign, is $10^{17}$ cm$^{-3}$ in GaAs and $10^{18}$ cm$^{-3}$ in InN. Damage is uniform and does not anneal. Defects are singly charged and fully ionized. A useful constant is $\hbar^2/2m_0=0.0381$ eV nm$^2$.

\section*{Part (a)}

\textbf{Locate $E_{FS}$ relative to the band edges of both materials.}

\subsection*{Answer}

The conduction edge lies $\chi$ below vacuum and the valence edge a further $E_g$ below that: $E_C=-\chi$ and $E_V=-\chi-E_g$. Hence
\begin{equation}
E_{FS}-E_C=\chi-4.9\ \text{eV},\qquad
E_{FS}-E_V=\chi+E_g-4.9\ \text{eV}.
\end{equation}
The level is in the gap if the first difference is negative and the second positive.

For GaAs the differences are $4.07-4.9=-0.83$ eV and $5.49-4.9=+0.59$ eV, so the level is deep in the gap. For InN they are $5.80-4.9=+0.90$ eV and $6.50-4.9=+1.60$ eV, so the level is inside the conduction band. An alignment error of 0.1 eV changes neither conclusion.

\section*{Part (b)}

\textbf{Let the energies of the donor and acceptor forms be $G_D=G_0+x$ and $G_A=G_0-x$, with $x=E_F-E_{FS}$. Assume that the forms are chosen with weights $e^{-G/w}$. Show how $E_F$ moves as damage accumulates, and find the defect density needed to move it.}

\subsection*{Answer}

The signs of $x$ follow from charge exchange. A donor gives an electron to the Fermi reservoir, which costs more when $E_F$ is high; an acceptor takes one, which then costs less. The energy $w$ describes selection during damage and need not equal $kT$.

The common factor $e^{-G_0/w}$ cancels from the probabilities, so
\begin{equation}
p_D-p_A=\frac{e^{-x/w}-e^{x/w}}{e^{-x/w}+e^{x/w}}
=-\tanh\frac{x}{w}.
\end{equation}
Let $Q=n-p$ be the electron density minus the hole density, and $N$ the density of defects created. Neutrality requires $Q$ to equal the initial net donor density plus ionized donor defects minus ionized acceptor defects. Assume that a defect keeps the form in which it was created. Each new defect then changes $Q$ by $p_D-p_A$ on average:
\begin{equation}
\frac{dQ}{dN}=-\tanh\frac{x}{w}.
\label{eq:rate}
\end{equation}
Raising $E_F$ increases $n$ and decreases $p$, so $Q'\equiv dQ/dE_F>0$. Dividing (\ref{eq:rate}) by $Q'$ gives
\begin{equation}
\frac{dE_F}{dN}=-\frac{1}{Q'}\tanh\frac{E_F-E_{FS}}{w}.
\end{equation}
Above $E_{FS}$ the right side is negative; below it, positive. In this model $E_F$ approaches $E_{FS}$ from either side. Separating variables gives the damage needed to go from $E_0$ to $E_1$:
\begin{equation}
N=-\int_{E_0}^{E_1}\frac{Q'(E)\,dE}{\tanh[(E-E_{FS})/w]} .
\label{eq:damage}
\end{equation}

Two limits are useful. Far from the level, $|\tanh(x/w)|\simeq1$, and each defect changes $Q$ by nearly one charge. Close to it, meaning $|x|\ll w$ and, where the carriers are nondegenerate, also $|x|\ll kT$, $\tanh(x/w)\simeq x/w$ and $Q'$ is nearly constant, so
\begin{equation}
\frac{dx}{dN}=-\frac{x}{wQ'},\qquad
x\propto e^{-N/N_s},\qquad N_s=wQ'(E_{FS}).
\label{eq:ns}
\end{equation}
A material with many band states at $E_{FS}$ has a large $N_s$ and approaches the level slowly.

\section*{Part (c)}

\textbf{Find the carrier densities and band resistivity of GaAs at $E_F=E_{FS}$. Assume mobilities of 2000 and 200 cm$^2$/Vs for electrons and holes in the damaged crystal. How much damage is required? Take $w=0.1$ eV.}

\subsection*{Answer}

The level is many $kT$ from both edges, so Fermi occupation reduces to a Boltzmann factor. For a parabolic valence band,
\begin{equation}
p=N_Ve^{-(E_{FS}-E_V)/kT},\qquad
N_V=2\left(\frac{m_hm_0kT}{2\pi\hbar^2}\right)^{3/2}.
\end{equation}
Since $m_0/2\pi\hbar^2=[4\pi(\hbar^2/2m_0)]^{-1}$,
\begin{equation}
N_V=2\left(\frac{0.50\times0.02585}{4\pi\times0.0381}\right)^{3/2}
\text{nm}^{-3}=8.9\times10^{18}\ \text{cm}^{-3}.
\end{equation}
The factor $e^{-0.59/0.02585}=1.2\times10^{-10}$ then gives $p=1.1\times10^9$ cm$^{-3}$. The corresponding integral over the conduction band, using the nonparabolic dispersion (\ref{eq:kane}) derived in part (d) with GaAs parameters, gives $n=5.3\times10^3$ cm$^{-3}$. Thus
\begin{align}
\rho&=\frac{1}{e(n\mu_n+p\mu_p)}\nonumber\\
&=\frac{1}{1.60\times10^{-19}
(5.3\times10^3\times2000+1.09\times10^9\times200)}\nonumber\\
&\simeq3\times10^7\ \Omega\,\text{cm}.
\end{align}
Holes carry most of this small band current.

Almost all the initial $10^{17}$ cm$^{-3}$ carriers disappear while $|x|$ is still well above $w$. Equation (\ref{eq:damage}) consequently gives $1.0\times10^{17}$ defects cm$^{-3}$ to come within 10 meV of $E_{FS}$, from either doping type: about one defect per dopant. The final approach is quick because $Q'\simeq(n+p)/kT=4\times10^{10}$ cm$^{-3}$/eV, whence $N_s\simeq4\times10^9$ cm$^{-3}$. Both results rest on full ionization. If the defect levels themselves lie at $E_{FS}$, as taken in part (e), their partial filling dominates the charge response ($N/4kT\simeq10^{18}$ cm$^{-3}$/eV at $N=10^{17}$ cm$^{-3}$). The approach is then much slower, and about $3\times10^{17}$ defects cm$^{-3}$ are needed to come within 10 meV.

\section*{Part (d)}

\textbf{Represent the InN conduction band by the upper eigenvalue of}
\begin{equation}
H=\begin{pmatrix}0&Pk\\Pk&-E_g\end{pmatrix},
\end{equation}
\textbf{with energy measured from $E_C$. Find the electron density at $E_F=E_{FS}$ and the damage required to approach it. What happens to p-type material?}

\subsection*{Answer}

The eigenvalue condition $\det(H-E)=0$ reads
\begin{equation}
(-E)(-E_g-E)-P^2k^2=0
\quad\Longrightarrow\quad E(E+E_g)=P^2k^2.
\end{equation}
At small $k$, $E\simeq P^2k^2/E_g$. This must equal $\hbar^2k^2/2m_em_0$, which fixes $P^2=\hbar^2E_g/2m_em_0$. Dividing by $E_g$,
\begin{equation}
E\left(1+\frac{E}{E_g}\right)=\frac{\hbar^2k^2}{2m_em_0}.
\label{eq:kane}
\end{equation}
With $E=0.90$ eV, the left side is $0.90(1+0.90/0.70)=2.057$ eV, and
\begin{equation}
k_F=\sqrt{\frac{0.070\times2.057}{0.0381}}=1.94\ \text{nm}^{-1}.
\end{equation}
At zero temperature, two spin states fill a sphere of volume $4\pi k_F^3/3$, with $(2\pi)^{-3}$ states per unit volume of $k$-space for each spin:
\begin{equation}
n=\frac{2}{(2\pi)^3}\frac{4\pi k_F^3}{3}=\frac{k_F^3}{3\pi^2}
=2.5\times10^{20}\ \text{cm}^{-3}.
\end{equation}
Thermal occupation at 300 K changes this by less than one percent. A parabolic band would give $7.2\times10^{19}$ cm$^{-3}$; nonparabolicity multiplies that by $(1+0.90/0.70)^{3/2}=3.5$.

To reach 90 percent of saturation, (\ref{eq:damage}) requires $2.6\times10^{20}$ defects cm$^{-3}$ from either doping type. For n-type material the requirement rises to $4.5\times10^{20}$ cm$^{-3}$ if $w=0.3$ eV, because selection of donors weakens sooner. Near saturation, $Q'=6.5\times10^{20}$ cm$^{-3}$/eV, so for $w=0.1$ eV equation (\ref{eq:ns}) gives $N_s=6.5\times10^{19}$ cm$^{-3}$.

Initially p-type InN reaches $n=p$ after about $1.0\times10^{18}$ defects cm$^{-3}$, which compensate its acceptors. Further damage makes it n-type. The model therefore predicts opposite responses: GaAs loses free carriers of either type, while InN at these dopings gains electrons until donor and acceptor production balance.

\section*{Part (e)}

\textbf{Does depletion of the GaAs bands ensure high resistivity at every damage density? Estimate hopping between defects using an attempt rate $\nu=10^{12}$ s$^{-1}$ and activation energies $W_h=0.1$ and 0.3 eV.}

\subsection*{Answer}

No. Take a spacing $R=N^{-1/3}$ and, generously, let every defect contribute a mobile charge. A random walk with jump rate $\Gamma$ has $\langle r^2\rangle=\Gamma tR^2=6Dt$, so $D=\Gamma R^2/6$. The Einstein relation gives mobility $eD/kT$ and hence
\begin{equation}
\sigma_h=\frac{Ne^2R^2\nu}{6kT}
\exp\left(-2\kappa R-\frac{W_h}{kT}\right).
\end{equation}
The factor 2 appears because a rate follows the square of an amplitude decaying as $e^{-\kappa R}$. Hopping needs both filled and empty defect states, so the assumption of full ionization is relaxed here; the effect of this on the charge balance is ignored. To estimate the decay constant $\kappa$, place the defect states at $E_{FS}$. Continuing (\ref{eq:kane}), with GaAs parameters, to $E=-0.83$ eV and setting $k=i\kappa$ gives
\begin{equation}
\kappa=\sqrt{\frac{0.067\times0.83(1-0.83/1.42)}{0.0381}}
=0.78\ \text{nm}^{-1}.
\end{equation}

Hopping equals the band conductivity of part (c) at about $1.5\times10^{18}$ defects cm$^{-3}$ for $W_h=0.1$ eV, and at $1.4\times10^{19}$ cm$^{-3}$ for 0.3 eV. At $10^{19}$ cm$^{-3}$ and 0.1 eV, the hopping resistivity is about $3\times10^4\ \Omega$ cm, roughly a thousand times below the band value. These are size estimates, since $\nu$ and $W_h$ are assumed and $\kappa$ depends on how the defect state is modeled. The formula also uses a single jump rate at a single spacing. Randomly placed defects, each with several neighbors, would lower the hopping resistivity several times and the crossover densities by roughly a third to a half, if every defect still contributes a mobile charge. For half-filled states the occupation factor $f(1-f)=1/4$ cancels most of this gain, and the crossover densities fall by only 10 to 20 percent. The band value used for comparison assumes flat band edges. At $10^{18}$ to $10^{19}$ defects cm$^{-3}$, random defect charges can make the edges fluctuate by $kT$ or more, so the hole density and band resistivity of part (c) are then only order-of-magnitude guides. More tightly bound states need more damage: $\kappa=1.5$ nm$^{-1}$ would move the two crossovers to about $1.0\times10^{19}$ and $7.7\times10^{19}$ cm$^{-3}$. The formula also assumes localized defect states. At the 0.3 eV crossover for either $\kappa$, and at $10^{19}$ cm$^{-3}$ for $\kappa=0.78$ nm$^{-1}$, $N^{1/3}/\kappa$ is about 0.3. This is close to the Mott value of about 0.26 at which hydrogen-like states cease to be localized, so these estimates lie at the edge of the formula's range. The estimates show that GaAs can have very few free carriers in its bands yet conduct through its defects. For either of these values of $\kappa$, the defect density that brings InN to 90 percent of saturation at $w=0.1$ eV lies beyond both crossover densities in GaAs.

Temperature matters too. At 400 K, assigning an assumed gap reduction of 0.045 eV wholly to the valence edge raises $p$ to $1.9\times10^{12}$ cm$^{-3}$. With $E_{FS}$ and the mobilities held fixed, the band resistivity falls to about $2\times10^4\ \Omega$ cm.

\section*{Part (f)}

\textbf{How reliable are the predicted densities? For InN, consider the free-electron term missing from $H$ and the exchange energy, using a rough high-frequency dielectric constant $\varepsilon=6.7$. Compare the predictions with real irradiated material.}

\subsection*{Answer}

Moving $E_{FS}$ by $\pm0.1$ eV changes the GaAs hole density by a factor $e^{0.1/kT}\simeq48$ in either direction. The InN density changes much less, from $1.9\times10^{20}$ to $3.2\times10^{20}$ cm$^{-3}$, because it follows a power of energy rather than an exponential.

Adding $\hbar^2k^2/2m_0$ to both diagonal elements of $H$, and reducing $P$ to preserve the band-edge mass, raises the energy at large $k$. Fewer states then lie below $E_{FS}$, and the zero-temperature density becomes $2.0\times10^{20}$ cm$^{-3}$.

Exchange acts the other way. Treat the occupied states as plane waves, ignoring the change of band mixing with $k$, which would weaken exchange. For an electron on the Fermi surface, the unscreened exchange energy is then
\begin{equation}
\Sigma_x=-\frac{e^2}{4\pi\varepsilon_0\varepsilon}
\frac{1}{2\pi^2}\int\frac{d^3q}{q^2},
\end{equation}
where $\mathbf q$ runs from that electron's wave vector to every occupied one. At angle $\theta$ from the inward normal, $q$ runs from zero to $2k_F\cos\theta$. The $q^2$ of the volume element cancels the denominator, so the integral is
\begin{equation}
2\pi\int_0^1 2k_Fc\,dc=2\pi k_F,\qquad c=\cos\theta .
\end{equation}
Therefore
\begin{equation}
\Sigma_x=-\frac{e^2k_F}{4\pi^2\varepsilon_0\varepsilon}=-0.13\ \text{eV}
\end{equation}
at the $k_F$ of part (d). Solving again with this $k$-dependent shift gives $3.6\times10^{20}$ cm$^{-3}$; including both corrections gives $2.7\times10^{20}$ cm$^{-3}$. Their partial cancellation depends on these parameters. Band mixing with the $p$-like part directed along $\mathbf k$ would reduce $\Sigma_x$ to about $-0.10$ eV and the result with both corrections to $2.5\times10^{20}$ cm$^{-3}$. The assumed mass matters more: $m_e=0.05$ to $0.055$ gives $1.65$ to $1.9\times10^{20}$ cm$^{-3}$ with both corrections. Screening, correlation and the disorder potential remain outside the estimate, so the justified prediction is a range, roughly $1.5$ to $3.6\times10^{20}$ cm$^{-3}$.

Measured electron densities in heavily irradiated InN saturate at roughly $4\times10^{20}$ cm$^{-3}$, the same order as the model. Irradiated GaAs does become highly resistive, but hopping limits this at heavy damage, as in part (e). Real damage also varies with depth and anneals. Here $N$ is the local density of defects created, all of which are assumed to survive; it is not the particle fluence. If defects anneal and are replaced, the new ones choose their form at the current $E_F$, and equation (\ref{eq:damage}) no longer applies, even with $N$ read as the surviving density. The initial dopings and the reduced GaAs mobilities are assumptions, and $\rho$ scales inversely with the hole mobility. Most of the values are listed in the numerical output.

\section*{Computed results}
\begin{verbatim}
Stabilization level from vacuum: -4.90 eV; T = 300 K
GaAs: affinity 4.07 eV, gap 1.42 eV
  masses/m0: electron 0.067, hole 0.50
  E_C = -4.07 eV, E_V = -5.49 eV
  E_FS - E_C = -0.83 eV
  E_FS - E_V = +0.59 eV
InN: affinity 5.80 eV, gap 0.70 eV
  masses/m0: electron 0.070, hole 0.50
  E_C = -5.80 eV, E_V = -6.50 eV
  E_FS - E_C = +0.90 eV
  E_FS - E_V = +1.60 eV
Thermal energy kT: 0.02585 eV
GaAs electrons at E_FS: 5.30e+03 cm^-3
GaAs holes at E_FS: 1.09e+09 cm^-3
GaAs intrinsic density: 2.40e+06 cm^-3
Assumed mobilities n, p: 2000, 200 cm2/Vs
GaAs band resistivity: 2.87e+07 ohm cm
InN Fermi wave number: 1.944 nm^-1
InN electrons, 0 K formula: 2.482e+20 cm^-3
InN electrons, 300 K: 2.493e+20 cm^-3
InN relative mesh shift: 0.0e+00
InN electrons, parabolic 0 K: 7.18e+19 cm^-3
Selection energy w: 0.10 eV
GaAs initial net doping: +/-1.0e+17 cm^-3
Defects to 10 meV from E_FS, n-GaAs: 1.000e+17 cm^-3
Defects to 10 meV from E_FS, p-GaAs: 1.000e+17 cm^-3
InN initial net doping: +/-1.0e+18 cm^-3
Defects to convert p-InN (n = p): 1.000e+18 cm^-3
Defects to 90% saturation, n-InN: 2.571e+20 cm^-3
Defects to 90% saturation, p-InN: 2.591e+20 cm^-3
Same for n-InN with w = 0.3 eV: 4.452e+20 cm^-3
InN dQ/dE_F at E_FS: 6.472e+20 cm^-3/eV
InN decay constant N_s: 6.472e+19 cm^-3
GaAs defect-state decay constant: 0.779 nm^-1
Assumed hopping attempt rate: 1.0e+12 s^-1
Hopping = band at W_hop 0.1 eV: 1.5e+18 cm^-3
Hopping = band at W_hop 0.3 eV: 1.4e+19 cm^-3
Hopping resistivity, 1e19 cm^-3, 0.1 eV: 3.0e+04 ohm cm
GaAs holes at 400 K, gap less 0.045 eV: 1.9e+12 cm^-3
GaAs holes, E_FS +0.1/-0.1 eV: 2.3e+07, 5.2e+10 cm^-3
InN electrons, E_FS -0.1/+0.1 eV: 1.90e+20, 3.20e+20 cm^-3
InN 0 K with free-electron term: 1.97e+20 cm^-3
InN exchange at k_F, eps 6.7: -0.133 eV
InN 0 K with exchange: 3.58e+20 cm^-3
InN 0 K with both: 2.66e+20 cm^-3
\end{verbatim}
